\section{Habit plane of a coherent inclusion from the minimum of $B(\mathbf n)$}

\subsection{Premises and conventions}

An unbounded crystal contains a coherent inclusion that fills a bounded region $\Omega$ of volume $V$. Strains are small and are measured from the unstrained matrix. If the inclusion were cut out and left free of stress, it would have the uniform strain $e^*_{ij}=e^*_{ji}$ relative to the matrix lattice; this is the eigenstrain, or misfit. The following premises are used.
\begin{enumerate}
\item Elasticity is linear, and inclusion and matrix have the same stiffness $C_{ijkl}$, referred to the same axes. The stiffness has the usual symmetries $C_{ijkl}=C_{jikl}=C_{klij}$ and is positive definite on symmetric strains.
\item The interface is coherent, so the displacement $\mathbf u$ is continuous. Its gradient is square integrable, and no external load acts.
\item The energy to be minimised is the elastic energy. Interface energy is left out.
\end{enumerate}
Repeated indices are summed in tensor expressions. For symmetric real tensors we write
\begin{equation}
\langle A,B\rangle=A_{ij}C_{ijkl}B_{kl},\qquad \|A\|^2=\langle A,A\rangle ,
\end{equation}
and for vectors $\mathbf a,\mathbf n$
\begin{equation}
\mathrm{sym}(\mathbf a\otimes\mathbf n)_{ij}=\tfrac12(a_in_j+a_jn_i).
\end{equation}
For complex tensors the first factor in $\langle A,B\rangle$ is conjugated. Let $\chi$ be 1 in $\Omega$ and 0 outside. The elastic strain is the total strain $\varepsilon_{ij}=\frac12(\partial_iu_j+\partial_ju_i)$ less the eigenstrain, and the energy is
\begin{equation}
W[\mathbf u]=\frac12\int\|\varepsilon-\chi e^*\|^2\,d^3r .
\label{eq:W}
\end{equation}
The equilibrium displacement minimises $W$ for a given shape $\Omega$. The habit plane is then sought by minimising over shapes at fixed $V$.

\subsection{The energy as a sum over directions}

Define the Fourier transform by $\hat\chi(\mathbf k)=\int\chi\,e^{-i\mathbf k\cdot\mathbf r}d^3r$, and let $\mathbf n=\mathbf k/|\mathbf k|$. The transform of $\partial_ju_i$ is $ik_j\hat u_i=\hat a_in_j$ with $\hat{\mathbf a}=i|\mathbf k|\hat{\mathbf u}$. The strain therefore has the transform $\mathrm{sym}(\hat{\mathbf a}\otimes\mathbf n)$, and Parseval's theorem turns \eqref{eq:W} into
\begin{equation}
W=\frac12\int\frac{d^3k}{(2\pi)^3}\,
\|\mathrm{sym}(\hat{\mathbf a}\otimes\mathbf n)-\hat\chi e^*\|^2 .
\label{eq:Wk}
\end{equation}
Different wave vectors are now separate, apart from the condition that $\mathbf u$ be real. We minimise the integrand at each $\mathbf k$ and check that condition afterwards.

Where $\hat\chi\neq0$, put $\hat{\mathbf a}=\hat\chi\,\mathbf a$. The integrand becomes $|\hat\chi|^2\|e^*-\mathrm{sym}(\mathbf a\otimes\mathbf n)\|^2$. An imaginary part $\mathbf a''$ of $\mathbf a$ adds $\|\mathrm{sym}(\mathbf a''\otimes\mathbf n)\|^2\ge0$, so a real $\mathbf a$ suffices. This leads to the definition
\begin{equation}
B(\mathbf n)=\min_{\mathbf a}\|e^*-\mathrm{sym}(\mathbf a\otimes\mathbf n)\|^2 .
\label{eq:Bmin}
\end{equation}
With $\sigma^*_{ij}=C_{ijkl}e^*_{kl}$ and the acoustic matrix $K_{ik}(\mathbf n)=C_{ijkl}n_jn_l$, the square expands to
\begin{equation}
\|e^*-\mathrm{sym}(\mathbf a\otimes\mathbf n)\|^2
=e^*_{ij}\sigma^*_{ij}-2\,\mathbf a\cdot\sigma^*\mathbf n+\mathbf a\cdot K\mathbf a .
\label{eq:square}
\end{equation}
The matrix $K$ is positive definite. Indeed $\mathbf a\cdot K\mathbf a=\|\mathrm{sym}(\mathbf a\otimes\mathbf n)\|^2$ vanishes only if $\mathrm{sym}(\mathbf a\otimes\mathbf n)=0$. Contracting that equation twice with $\mathbf n$ gives $\mathbf a\cdot\mathbf n=0$, and contracting it once then gives $\mathbf a=0$. Hence \eqref{eq:square} has one minimum, at
\begin{equation}
K(\mathbf n)\,\mathbf a=\sigma^*\mathbf n ,
\label{eq:a}
\end{equation}
and its value there is
\begin{equation}
B(\mathbf n)=e^*_{ij}\sigma^*_{ij}-(\sigma^*\mathbf n)\cdot K^{-1}(\mathbf n)\,(\sigma^*\mathbf n).
\label{eq:B}
\end{equation}

By \eqref{eq:a}, $\mathbf a(-\mathbf n)=-\mathbf a(\mathbf n)$. The displacement transform $\hat{\mathbf u}=-i\hat\chi\,\mathbf a(\mathbf n)/|\mathbf k|$ then satisfies $\hat{\mathbf u}(-\mathbf k)=\hat{\mathbf u}(\mathbf k)^*$, so $\mathbf u$ is real. Its gradient is square integrable, because $\mathbf a(\mathbf n)$ is bounded on the unit sphere and $\hat\chi$ is square integrable. The separate minima are therefore attained together, and the equilibrium energy is
\begin{equation}
W=\frac12\int\frac{d^3k}{(2\pi)^3}\,|\hat\chi(\mathbf k)|^2B(\mathbf n).
\label{eq:WB}
\end{equation}
The material and the misfit enter through $B$, and the shape enters through $|\hat\chi|^2$.

\subsection{The lower bound and the thin plate}

The function $B$ is continuous on the unit sphere, so it has a minimum at some $\mathbf n_0$. Parseval's theorem gives
\begin{equation}
\int\frac{d^3k}{(2\pi)^3}|\hat\chi|^2=\int\chi^2\,d^3r=V .
\end{equation}
Replacing $B(\mathbf n)$ in \eqref{eq:WB} by its minimum yields, for every shape,
\begin{equation}
W\ge\tfrac12V\,B(\mathbf n_0).
\label{eq:bound}
\end{equation}

To see that the bound cannot be raised, take a square plate of thickness $h$ along $\mathbf n_0$ and edge length $L$ in the two directions normal to it, so that $V=L^2h$. Its transform has the squared modulus
\begin{equation}
|\hat\chi|^2=V^2g(p)\,g(q)\,g(r),\qquad g(p)=\frac{\sin^2p}{p^2},
\end{equation}
where the components of $\mathbf k$ are $2p/L$, $2q/L$ and, along $\mathbf n_0$, $2r/h$. Since $d^3k=8\,dp\,dq\,dr/V$, equation \eqref{eq:WB} becomes
\begin{equation}
\frac WV=\frac1{2\pi^3}\int g(p)g(q)g(r)\,B(\mathbf n_\delta)\,dp\,dq\,dr ,
\qquad \delta=\frac hL ,
\label{eq:plate}
\end{equation}
with $\mathbf n_\delta$ the unit vector along $(\delta p,\delta q,r)$. As $\delta\to0$, $\mathbf n_\delta$ tends to $\pm\mathbf n_0$ for every $r\ne0$, and $B(-\mathbf n_0)=B(\mathbf n_0)$. The function $B$ is bounded and $\int_{-\infty}^{\infty}g\,dp=\pi$, so dominated convergence gives
\begin{equation}
\lim_{\delta\to0}\frac WV=\tfrac12B(\mathbf n_0).
\label{eq:limit}
\end{equation}
Thus $\frac12B(\mathbf n_0)$ is the greatest lower bound of the energy per volume, and thin plates normal to $\mathbf n_0$ approach it. The plane normal to $\mathbf n_0$ is the habit plane.

The equality belongs to the limit. Equality in \eqref{eq:bound} for a bounded inclusion would require $|\hat\chi|^2\,[B(\mathbf n)-B(\mathbf n_0)]=0$ for almost every $\mathbf k$. The transform of a bounded region is analytic and not identically zero, so it vanishes at most on a set of measure zero. Equality would then force $B$ to be constant over the sphere.

\subsection{When the plate energy vanishes}

The norm in \eqref{eq:Bmin} is positive definite, and the minimum over $\mathbf a$ is attained. Therefore
\begin{equation}
B(\mathbf n)=0\quad\Longleftrightarrow\quad e^*=\mathrm{sym}(\mathbf a\otimes\mathbf n)\ \text{for some }\mathbf a .
\label{eq:zero}
\end{equation}
This condition does not contain the elastic constants.

Consider a misfit with principal strains $e_1>0$, $e_2=0$, $e_3<0$, and use its principal axes. The diagonal components of \eqref{eq:zero} are
\begin{equation}
a_1n_1=e_1,\qquad a_2n_2=0,\qquad a_3n_3=e_3 ,
\end{equation}
and the off-diagonal ones are
\begin{equation}
a_1n_2+a_2n_1=0,\qquad a_2n_3+a_3n_2=0,\qquad a_1n_3+a_3n_1=0 .
\end{equation}
If $n_2$ were not zero, then $a_2=0$, and the first off-diagonal equation would give $a_1=0$, against $a_1n_1=e_1>0$. So $n_2=0$, and since $n_1\neq0$ the same equation gives $a_2=0$. Inserting $a_1=e_1/n_1$ and $a_3=e_3/n_3$ into the last equation gives
\begin{equation}
e_1n_3^2=-e_3n_1^2 .
\end{equation}
With $n_1^2+n_3^2=1$, the solutions are, up to the overall sign of $\mathbf n$,
\begin{equation}
\mathbf n=\frac{(\sqrt{e_1},\,0,\,\pm\sqrt{-e_3})}{\sqrt{e_1-e_3}} .
\label{eq:inv}
\end{equation}
The vector $\mathbf a=\sqrt{e_1-e_3}\,(\sqrt{e_1},0,\mp\sqrt{-e_3})$ satisfies all six equations. There are thus two habit planes, and the elastic energy per volume of a plate on either of them tends to zero as its aspect ratio $\delta$ does.

\subsection{Tetragonal misfit in an isotropic medium}

Let the medium be isotropic with Young's modulus $Y$ and Poisson ratio $\nu$. Positive definiteness means $Y>0$ and $-1<\nu<\frac12$. The misfit has principal strains $(e_1,e_1,e_3)$ with $e_1\ne e_3$, and $\theta$ is the angle between $\mathbf n$ and the tetragonal axis $\mathbf c$, which belongs to $e_3$.

Write $\eta=e^*-\mathrm{sym}(\mathbf a\otimes\mathbf n)$ for the optimal $\mathbf a$, and $\tau_{ij}=C_{ijkl}\eta_{kl}$. Equation \eqref{eq:a} states that $\tau\mathbf n=0$. This is plane stress, and $B=\eta_{ij}\tau_{ij}$ contains the in-plane components alone. For two vectors $\mathbf t,\mathbf t'$ normal to $\mathbf n$ the term $\mathrm{sym}(\mathbf a\otimes\mathbf n)$ drops out, so $\mathbf t\cdot\eta\,\mathbf t'=\mathbf t\cdot e^*\mathbf t'$.

Choose $\mathbf t_1$ normal to both $\mathbf n$ and $\mathbf c$, and $\mathbf t_2$ normal to $\mathbf n$ and $\mathbf t_1$. The in-plane strains are then $e_1$ along $\mathbf t_1$ and
\begin{equation}
q=e_1\cos^2\theta+e_3\sin^2\theta=e_1-(e_1-e_3)\sin^2\theta
\label{eq:q}
\end{equation}
along $\mathbf t_2$, with no shear between them because $\mathbf t_1\cdot\mathbf c=0$. Hooke's law for plane stress reads $Ye_1=\tau_1-\nu\tau_2$ and $Yq=\tau_2-\nu\tau_1$. Its solution is
\begin{equation}
\tau_1=\frac{Y(e_1+\nu q)}{1-\nu^2},\qquad \tau_2=\frac{Y(q+\nu e_1)}{1-\nu^2}.
\end{equation}
Therefore
\begin{equation}
B=e_1\tau_1+q\tau_2=\frac{Y(e_1^2+2\nu e_1q+q^2)}{1-\nu^2}
=Ye_1^2+\frac{Y(q+\nu e_1)^2}{1-\nu^2}.
\label{eq:Biso}
\end{equation}
The last term is smallest when $q=-\nu e_1$. With \eqref{eq:q} this gives
\begin{equation}
\sin^2\theta=\frac{(1+\nu)e_1}{e_1-e_3},\qquad \frac{W}{V}\to\frac12Ye_1^2 ,
\label{eq:tet}
\end{equation}
provided the right-hand side of the first equation lies in $[0,1]$. At such an angle the stress $\tau_2$ vanishes, and the plate is stressed along $\mathbf t_1$ alone.

If the right-hand side lies outside $[0,1]$, note that \eqref{eq:Biso} is a convex quadratic function of $\sin^2\theta$. The minimum is then at the nearer end of the interval: $\theta=0$ for a negative value and $\theta=90^\circ$ for a value above 1.

\subsection{A cubic matrix with misfit axes along the cube axes}

The same minimisation can be carried out for a cubic stiffness when the principal axes of $e^*$ are the cube axes. The principal strains are now any $e_1,e_2,e_3$ with $e_1+e_2+e_3\neq0$. Besides positive definiteness, assume
\begin{equation}
\Delta=C_{11}-C_{12}-2C_{44}>0,\qquad \Lambda=C_{12}+C_{44}>0 .
\end{equation}
In this subsection sums are written out. Let $x_i=n_i^2$, so that $x_i\ge0$ and $\sum_ix_i=1$. The tensor $\sigma^*$ is diagonal with elements
\begin{equation}
s_i=(C_{11}-C_{12})e_i+C_{12}\sum_je_j .
\end{equation}
The acoustic matrix has diagonal elements $C_{11}x_i+C_{44}(1-x_i)$ and off-diagonal elements $\Lambda n_in_j$. Separating $\Lambda n_in_j$ from all its elements leaves a diagonal matrix with elements
\begin{equation}
D_i=C_{44}+\Delta x_i .
\end{equation}
With $m=\Lambda\,\mathbf n\cdot\mathbf a$, equation \eqref{eq:a} becomes $D_ia_i+n_im=s_in_i$, hence
\begin{equation}
a_i=\frac{n_i(s_i-m)}{D_i},\qquad \frac m\Lambda=\sum_i(s_i-m)f_i,\qquad f_i=\frac{x_i}{D_i}.
\label{eq:m}
\end{equation}

\paragraph{A minimum form for the relaxation term.}
By \eqref{eq:B}, $B=\sum_ie_is_i-Q$ with $Q=\sum_is_in_ia_i$. Consider
\begin{equation}
\Phi(m,\mathbf x)=\frac{m^2}\Lambda+\sum_i(s_i-m)^2f_i(x_i).
\label{eq:Phi}
\end{equation}
This is a convex quadratic function of $m$, and its stationary condition is the second equation in \eqref{eq:m}. At that $m$,
\begin{equation}
\Phi=m\sum_i(s_i-m)f_i+\sum_i(s_i-m)^2f_i=\sum_is_i(s_i-m)f_i=Q .
\end{equation}
So $Q(\mathbf x)=\min_m\Phi(m,\mathbf x)$.

\paragraph{The candidate normal.}
Try a relaxation vector parallel to the normal, $\mathbf a=b\,\mathbf n$. Then $m=\Lambda b$, and \eqref{eq:m} is satisfied if
\begin{equation}
s_i=b(D_i+\Lambda)=b(C_{12}+2C_{44}+\Delta x_i).
\label{eq:cand}
\end{equation}
Summing over $i$ with $\sum_ix_i=1$ fixes $b$:
\begin{equation}
b=\frac{s_1+s_2+s_3}{C_{11}+2C_{12}+4C_{44}} .
\label{eq:b}
\end{equation}
The numerator equals $(C_{11}+2C_{12})\sum_je_j$, so $b\ne0$. Subtracting from \eqref{eq:cand} its mean over $i$ gives, with $\bar e=\frac13\sum_je_j$,
\begin{equation}
n_i^2=x_i=\frac13+\frac{(C_{11}-C_{12})(e_i-\bar e)}{b\,\Delta} .
\label{eq:habit}
\end{equation}
This defines a real normal if all three values are non-negative.

\paragraph{Proof that it is the minimum.}
Keep $m=\Lambda b$ fixed and let $\mathbf y$ be any other point with $y_i\ge0$ and $\sum_iy_i=1$. The function $f_i$ has the derivative $C_{44}/D_i^2$, which decreases with $x_i$ because $\Delta>0$. It is strictly concave and lies below its tangent at $x_i$. Since $s_i-m=bD_i$,
\begin{equation}
\Phi(m,\mathbf y)<\Phi(m,\mathbf x)+\sum_i b^2D_i^2\,\frac{C_{44}}{D_i^2}(y_i-x_i)=\Phi(m,\mathbf x),
\end{equation}
where the sum vanishes because $\sum_iy_i=\sum_ix_i$. It follows that
\begin{equation}
Q(\mathbf y)\le\Phi(m,\mathbf y)<\Phi(m,\mathbf x)=Q(\mathbf x).
\end{equation}
The values \eqref{eq:habit} therefore give the largest relaxation and the smallest $B$ over all directions. The signs of the $n_i$ remain free, which makes four equivalent planes if no $n_i$ is zero. The minimum is
\begin{equation}
B(\mathbf n_0)=\sum_ie_is_i-b\sum_is_ix_i .
\label{eq:Bcub}
\end{equation}
For a pure dilatation, $e_i=\bar e$, the habit planes are $\{111\}$.

\subsection{Illustration: a model of $\beta$-NbH plates in niobium}

The compiled room-temperature stiffnesses of niobium listed by Blaschke are $C_{11}=246.5$ GPa, $C_{12}=134.5$ GPa and $C_{44}=28.73$ GPa. They give $\Delta=54.5$ GPa, so the condition $\Delta>0$ holds. The hydride is represented by a model inclusion with the stiffness of niobium and an assumed tetragonal misfit along the cube axes, $e_1=e_2=4\%$ and $e_3=4.5\%$.

From \eqref{eq:b}, $b=0.102$. Equation \eqref{eq:habit} then gives
\begin{equation}
n_1^2=n_2^2=0.300,\qquad n_3^2=0.400.
\end{equation}
All are positive, so the result applies. The four habit normals of the model are inclined to the tetragonal axis by
\begin{equation}
\theta=\arccos\sqrt{n_3^2}=50.8^\circ .
\end{equation}
By \eqref{eq:Bcub} the energy per volume of a thin plate tends to $\frac12B(\mathbf n_0)=244$ MPa, or the same number of MJ\,m$^{-3}$. By \eqref{eq:bound} no shape of this model inclusion stores less.

A plate normal to the tetragonal axis has $n_3=1$ and $K_{33}=C_{11}$, so that $B(001)=\sum_ie_is_i-s_3^2/C_{11}$. Its limiting energy is $\frac12B(001)=375$ MPa, larger by a factor of 1.54. In an isotropic medium the same strains, with $e_3>e_1>0$, make the right-hand side of \eqref{eq:tet} negative, and the habit plane would be this (001) plane for every admissible $\nu$. The inclined habit of the model thus results from the cubic anisotropy of the niobium stiffness.